# Doping for the Highest Grain-Boundary Barrier in Seto's Polysilicon Model: test program

```python
# Result under test: slab grains of width L with Q_t traps per boundary area have
# their largest barrier at doping N* = Q_t/L, where V_max = e^2 Q_t L/(8 eps).
# Symbols: N doping, p hole density, p0 its mid-grain value, W hole energy from
# mid-grain, V barrier (W at the boundary), f fraction of traps holding a hole.
# Internal units: nm, eV, K; coupling = e^2/eps in eV nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit
from scipy.stats import poisson

L = 20.0                       # grain width, nm
Qt = 3.4e12 * 1e-14            # traps per nm^2
eps_r = 11.7                   # silicon, rough
Nv300 = 3.0e19 * 1e-21         # valence density of states at 300 K, rough, nm^-3
gap = 1.12                     # silicon gap, rough, eV
acceptor_level = 0.045         # isolated boron, rough, eV
kB = sc.k / sc.e
coupling = sc.e / (sc.epsilon_0 * eps_r) * 1e9
kinetic = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18   # hbar^2/(2 m_e), eV nm^2
N_star = Qt / L
V_max = coupling * Qt * L / 8
kT = kB * 300


def seto(N):
    """Two-branch depletion formula."""
    return np.where(N * L < Qt, coupling * N * L**2 / 8,
                    coupling * Qt**2 / (8 * N))


def depletion_barrier(N, dim):
    """Quadrature of the field in a slab (1), cylinder (2) or sphere (3)."""
    R = L / 2
    core = max(R**dim - dim * R**(dim - 1) * Qt / (2 * N), 0.0)
    inner = core**(1 / dim)

    def field(r):
        return coupling * N * (r**dim - core) / (dim * r**(dim - 1))
    return quad(field, inner, R)[0]


# Depletion model: both branches, position and height of the peak, grain shape
for ratio in (0.2, 0.6, 0.95, 1.1, 1.7, 4.0):
    N = ratio * N_star
    assert abs(depletion_barrier(N, 1) - seto(N)) < 1e-8
scan = np.linspace(0.5, 4.0, 351)
shape_peaks = []
for dim in (1, 2, 3):
    values = [depletion_barrier(r * N_star, dim) for r in scan]
    best = int(np.argmax(values))
    shape_peaks.append((scan[best] * N_star, values[best]))
    assert abs(scan[best] - dim) < 0.011
    assert abs(values[best] / V_max - 1) < 0.011   # scan spacing is 0.01


def full_solution(ratios, T, trap_level, steps=200):
    """Shooting from mid-grain, with bisection on log(log(N/p0))."""
    N = ratios * N_star
    t = kB * T
    Nv = Nv300 * (T / 300)**1.5
    h = L / 2 / steps
    strength = coupling * N / t
    low = np.full(N.shape, -40.0)
    high = np.full(N.shape, 7.0)

    def shoot(s):
        delta = np.exp(s)

        def curvature(w):
            return -strength * np.expm1(-(delta + w))
        w = np.zeros_like(N)
        g = np.zeros_like(N)
        for _ in range(steps):
            a1 = curvature(w)
            a2 = curvature(w + h * g / 2)
            a3 = curvature(w + h * g / 2 + h * h * a1 / 4)
            a4 = curvature(w + h * g + h * h * a2 / 2)
            w = w + h * g + h * h * (a1 + a2 + a3) / 6
            g = g + h * (a1 + 2 * a2 + 2 * a3 + a4) / 6
        fermi_mid = t * (np.log(Nv / N) + delta)
        filled = expit((trap_level - fermi_mid - t * w) / t)
        mismatch = g * t / coupling - Qt * filled / 2
        return mismatch, t * w, filled, np.exp(-delta), fermi_mid

    for _ in range(48):
        middle = (low + high) / 2
        too_much = shoot(middle)[0] > 0
        high = np.where(too_much, middle, high)
        low = np.where(too_much, low, middle)
    mismatch, V, filled, p0_over_N, fermi_mid = shoot((low + high) / 2)
    assert np.max(np.abs(mismatch)) < 1e-7 * Qt
    return V, filled, p0_over_N, fermi_mid


ratios = np.round(np.arange(0.25, 3.001, 0.01), 2)
cases = {"300 K, trap 0.40 eV": (300, 0.40),
         "300 K, trap 0.55 eV": (300, 0.55),
         "300 K, trap 0.20 eV": (300, 0.20),
         "400 K, trap 0.40 eV": (400, 0.40),
         "30 K limit, trap 0.40 eV": (30, 0.40)}
solutions, peaks = {}, {}
for name, (T, level) in cases.items():
    V, filled, p0N, fermi = full_solution(ratios, T, level)
    t = kB * T
    first_integral = (coupling * (filled * Qt)**2 / (8 * ratios * N_star)
                      + t * p0N * (1 - np.exp(-V / t)))
    assert np.max(np.abs(V - first_integral)) < 2e-5
    assert np.all(V <= coupling * filled * Qt * L / 8 * (1 + 1e-5))
    best = int(np.argmax(V))
    assert 0 < best < len(V) - 1
    solutions[name] = (V, filled, p0N, fermi)
    peaks[name] = (ratios[best], V[best])


def index(ratio):
    return int(np.argmin(np.abs(ratios - ratio)))


cold = "30 K limit, trap 0.40 eV"
assert abs(peaks[cold][0] - 1) < 0.011
assert abs(peaks[cold][1] / V_max - 1) < 0.01
tail = solutions[cold][0][index(2.0)] - seto(2 * N_star)
assert abs(tail / (kB * 30) - 1) < 0.02
main = "300 K, trap 0.40 eV"
assert abs(peaks[main][0] - 1) < 0.1
assert abs(peaks[main][1] / V_max - 1) < 0.05
assert peaks["300 K, trap 0.20 eV"][1] < peaks[main][1]


# Sizes of neglected effects
def tunnelling_lowering(mass):
    """WKB thermal flux through the cusp barrier, as an equivalent lowering."""
    def transmission(E):
        y0 = np.sqrt(E / V_max)
        action = quad(lambda y: np.sqrt(max(V_max * y * y - E, 0.0)), y0, 1)[0]
        return np.exp(-2 * L * action * np.sqrt(mass / kinetic))
    below = quad(lambda E: transmission(E) * np.exp((V_max - E) / kT) / kT,
                 0, V_max, epsrel=1e-6)[0]
    return 1 + below, kT * np.log(1 + below)


def ground_level(mass, points=799):
    """Lowest level in the depleted grain's parabolic well, by diagonalization."""
    dx = L / (points + 1)
    x = -L / 2 + dx * np.arange(1, points + 1)
    hop = kinetic / mass / dx**2
    return eigh_tridiagonal(2 * hop + coupling * N_star * x**2 / 2,
                            np.full(points - 1, -hop), select="i",
                            select_range=(0, 0))[0][0]


masses = {"light hole": 0.16, "heavy hole": 0.5}     # rough, in m_e
quantum = {}
for name, mass in masses.items():
    level = ground_level(mass)
    half_quantum = np.sqrt(2 * kinetic * coupling * N_star / mass) / 2
    assert abs(level / half_quantum - 1) < 0.05
    quantum[name] = (*tunnelling_lowering(mass), level)


def fermi_density(eta):
    return 2 / np.sqrt(np.pi) * quad(
        lambda e: np.sqrt(e) * expit(eta - e), 0, 60)[0]


filling = N_star / Nv300
eta = brentq(lambda z: fermi_density(z) - filling, -12, 5)
degeneracy_shift = kT * (eta - np.log(filling))


def neutral_fraction(ratio):
    fermi = solutions[main][3][index(ratio)]
    return 1 / (1 + np.exp((fermi - acceptor_level) / kT) / 4)


mean_count = N_star * L**3
counts = np.arange(1, 80)
random_mean = np.sum(poisson.pmf(counts, mean_count) * seto(counts / L**3))
debye = np.sqrt(kT / (coupling * N_star))
field = coupling * Qt / 2 * 10                       # V/nm to MV/cm

print(f"grain width L = {L:.0f} nm; traps Q_t = {Qt*1e14:.2e} cm^-2")
print(f"relative permittivity = {eps_r}; e^2/eps = {coupling:.4f} eV nm")
print(f"valence density of states, 300 K = {Nv300*1e21:.1e} cm^-3")
print(f"optimum doping N* = {N_star*1e21:.3e} cm^-3")
print(f"largest barrier V_max = {V_max:.4f} eV = {V_max*sc.e/sc.value('Hartree energy'):.5f} hartree")
print(f"kT at 300 K = {kT:.5f} eV; V_max/kT = {V_max/kT:.2f}")
print(f"Debye length at N* = {debye:.2f} nm; half grain = {L/2:.0f} nm")
print("300 K, trap 0.40 eV: N/N*, N (cm^-3), depletion V (eV), full V (eV), f, p0/N")
for r in (0.25, 0.5, 1.0, 1.5, 2.0, 3.0):
    i = index(r)
    V, filled, p0N, fermi = solutions[main]
    print(f"  {r:.2f}  {r*N_star*1e21:.3e}  {seto(r*N_star):.4f}"
          f"  {V[i]:.4f}  {filled[i]:.4f}  {p0N[i]:.4f}")
print("peak of the full solution: N/N*, N (cm^-3), V (eV), V/V_max")
for name, (r, V) in peaks.items():
    print(f"  {name}: {r:.2f}  {r*N_star*1e21:.2e}  {V:.4f}  {V/V_max:.3f}")
print(f"30 K limit at 2 N*: (full V - depletion V)/kT = {tail/(kB*30):.4f}")
print("grain shape, depletion model: optimum N (cm^-3), peak V (eV)")
for name, (N, V) in zip(("slab", "cylinder", "sphere"), shape_peaks):
    print(f"  {name}: {N*1e21:.2e}  {V:.4f}")
print("neglected effects at N*, 300 K:")
for name, (gain, lowering, level) in quantum.items():
    print(f"  {name}, mass {masses[name]} m_e: WKB flux gain {gain:.2f},"
          f" equal to lowering {lowering:.4f} eV")
    print(f"  {name}: zero-point energy in the grain {level:.4f} eV")
print(f"  degeneracy shift of Fermi level, neutral grain = {degeneracy_shift*1e3:.2f} meV")
print(f"  neutral boron at mid-grain, first estimate: {neutral_fraction(1.0):.3f} at N*,"
      f" {neutral_fraction(2.0):.3f} at 2 N*")
print(f"  dopants in a cube of side L = {mean_count:.1f};"
      f" relative spread = {1/np.sqrt(mean_count):.2f}")
print(f"  depletion V averaged over random dopant number = {random_mean:.4f} eV")
print(f"  boundary field = {field:.3f} MV/cm; V_max/gap = {V_max/gap:.3f}")
print("every check passed")
```

It prints:

```
grain width L = 20 nm; traps Q_t = 3.40e+12 cm^-2
relative permittivity = 11.7; e^2/eps = 1.5466 eV nm
valence density of states, 300 K = 3.0e+19 cm^-3
optimum doping N* = 1.700e+18 cm^-3
largest barrier V_max = 0.1315 eV = 0.00483 hartree
kT at 300 K = 0.02585 eV; V_max/kT = 5.09
Debye length at N* = 3.14 nm; half grain = 10 nm
300 K, trap 0.40 eV: N/N*, N (cm^-3), depletion V (eV), full V (eV), f, p0/N
  0.25  4.250e+17  0.0329  0.0329  0.2500  0.0000
  0.50  8.500e+17  0.0657  0.0657  0.5000  0.0001
  1.00  1.700e+18  0.1315  0.1287  0.9861  0.0348
  1.50  2.550e+18  0.0876  0.1048  0.9998  0.6753
  2.00  3.400e+18  0.0657  0.0874  0.9999  0.8683
  3.00  5.100e+18  0.0438  0.0670  1.0000  0.9681
peak of the full solution: N/N*, N (cm^-3), V (eV), V/V_max
  300 K, trap 0.40 eV: 1.01  1.72e+18  0.1289  0.980
  300 K, trap 0.55 eV: 1.00  1.70e+18  0.1313  0.999
  300 K, trap 0.20 eV: 1.24  2.11e+18  0.0846  0.644
  400 K, trap 0.40 eV: 1.05  1.79e+18  0.1211  0.921
  30 K limit, trap 0.40 eV: 1.00  1.70e+18  0.1315  1.000
30 K limit at 2 N*: (full V - depletion V)/kT = 0.9989
grain shape, depletion model: optimum N (cm^-3), peak V (eV)
  slab: 1.70e+18  0.1315
  cylinder: 3.40e+18  0.1315
  sphere: 5.10e+18  0.1315
neglected effects at N*, 300 K:
  light hole, mass 0.16 m_e: WKB flux gain 3.30, equal to lowering 0.0308 eV
  light hole: zero-point energy in the grain 0.0178 eV
  heavy hole, mass 0.5 m_e: WKB flux gain 2.17, equal to lowering 0.0200 eV
  heavy hole: zero-point energy in the grain 0.0100 eV
  degeneracy shift of Fermi level, neutral grain = 0.52 meV
  neutral boron at mid-grain, first estimate: 0.043 at N*, 0.692 at 2 N*
  dopants in a cube of side L = 13.6; relative spread = 0.27
  depletion V averaged over random dopant number = 0.1065 eV
  boundary field = 0.263 MV/cm; V_max/gap = 0.117
every check passed
```
